# Deep depletion of a silicon MOS capacitor after a fast sweep

## Problem

A metal–oxide–semiconductor capacitor consists of a gate, a 10 nm film of SiO$_2$ and a p-type silicon wafer doped uniformly with $N=10^{16}\ \mathrm{cm^{-3}}$ acceptors. It is in the dark at 300 K. The gate is swept quickly from flat band to a voltage $V=V_G-V_{FB}=5$ V. Take the relative permittivities as 11.7 for silicon and 3.9 for the oxide.

(a) Explain why electrons can be absent from the interface just after the sweep, and estimate how fast "quickly" must be.

(b) Without inversion charge, derive the depletion width $W$ and show that it reaches about 0.77 µm.

(c) The depletion approximation gives the hole distribution a sharp edge. Find the correction due to the thermal spread of the holes.

(d) Find how electrons collected at the interface change $W$, and compare the result of (b) with the state reached after a long wait at the same gate voltage.

(e) Judge whether breakdown, tunnelling, gate depletion or a higher temperature would spoil the result.

## Solution

### Conventions

Let $x$ run from the oxide–silicon interface, $x=0$, into the wafer. The potential $\phi(x)$ is zero in the neutral bulk, the field is $E=-d\phi/dx$, and $q>0$ is the elementary charge. The band bending is $\psi_s=\phi(0)$. Write $\varepsilon_s$ and $\varepsilon_{ox}$ for the permittivities, $t_{ox}$ for the oxide thickness, and $C_{ox}=\varepsilon_{ox}/t_{ox}$ for the oxide capacitance per area.

The problem is treated as one-dimensional. Fixed oxide charge and the work-function difference are contained in $V_{FB}$. Charge in interface traps is assumed not to change during the sweep. This requires a good interface, because in the 10 ms sweep considered below, traps in roughly the lower half of the gap have time to emit holes. With $10^{11}$ traps per cm$^2$ and eV, the width found in (b) would shrink by only 1 to 2 nm, for capture cross sections between $10^{-16}$ and $10^{-14}\ \mathrm{cm^2}$; with ten times as many, by about ten times as much. The same traps set the surface generation velocity used in (a): 10 cm/s corresponds to $10^{11}$ traps per cm$^2$ and eV with a cross section near $2\times10^{-16}\ \mathrm{cm^2}$, and it grows in proportion to both. Voltages and fields below are therefore changes from flat band, and the change of field in the oxide is uniform.

### (a) Two very different time scales

A positive gate voltage repels holes. They are majority carriers and leave through the substrate contact, so the negative acceptor ions remain behind. The delay is set by the wafer resistance and the capacitance. With a rough hole mobility $\mu=400\ \mathrm{cm^2/Vs}$, the resistivity is

$$
\rho=\frac{1}{qN\mu}\approx 1.6\ \Omega\,\mathrm{cm}.
$$

For a wafer 0.5 mm thick, the charging time is at most about $\rho\,(0.5\ \mathrm{mm})\,C_{ox}=27$ ns. Using $C_{ox}$ gives an upper estimate, because the silicon capacitance is in series with the oxide and lowers the total.

Electrons are minority carriers. At flat band their density is $n_i^2/N\approx10^4\ \mathrm{cm^{-3}}$, with the rough value $n_i=10^{10}\ \mathrm{cm^{-3}}$. An inversion layer must therefore be supplied by thermal generation. A simple model assigns a rate $n_i/\tau_g$ per volume to the depleted silicon and $n_is_g$ per area to the interface. With rough values $\tau_g=10$ µs and $s_g=10$ cm/s, and with the width found in (b), the rate is

$$
G=n_i\left(\frac{W}{\tau_g}+s_g\right)
=10^{10}\,(7.7+10)\ \mathrm{cm^{-2}s^{-1}}
\approx1.8\times10^{11}\ \mathrm{cm^{-2}s^{-1}} .
$$

The classical calculation in (d) gives $8.35\times10^{12}$ electrons per cm$^2$ for the final inversion layer. Filling it at this rate takes 47 s. Within this model the filling is only slightly slower, about 50 s to reach 95%, because $W$ shrinks as electrons arrive and the bulk term falls with it. The model's rate does not vanish at equilibrium, however. In a real capacitor, surface generation under the gate largely stops once the interface is inverted, and net bulk generation falls toward zero as $W$ approaches its final value $W_f$. With the rate $n_i(W-W_f)/\tau_g$ alone, 95% filling takes about 400 s. The 47 s is therefore a lower estimate.

A sweep lasting 10 ms is thus slow for the holes and fast for the electrons. The silicon is then in **deep depletion**: the holes have responded and the electrons have not. The equilibrium relation between electron density and band bending must not be used in this state.

### (b) The depletion width

In the depletion approximation there are no holes for $0<x<W$, and the silicon is neutral beyond $W$. The charge density in the depleted layer is $-qN$. Gauss's law reads

$$
\frac{dE}{dx}=-\frac{qN}{\varepsilon_s},\qquad E(W)=0 .
$$

Integrating from $x$ to $W$ gives $0-E(x)=-qN(W-x)/\varepsilon_s$, so

$$
E(x)=\frac{qN}{\varepsilon_s}(W-x).
$$

The field is positive and points from the gate into the silicon, as it should. Since $\phi(W)=0$, the band bending is the area under this triangular profile:

$$
\psi_s=\int_0^W E\,dx
=\frac{qN}{\varepsilon_s}\left[Wx-\frac{x^2}{2}\right]_0^W
=\frac{qNW^2}{2\varepsilon_s}.
$$

No electron sheet lies at the interface, so the displacement is continuous there:

$$
\varepsilon_{ox}E_{ox}=\varepsilon_sE(0)=qNW .
$$

The oxide drop is

$$
V_{ox}=E_{ox}t_{ox}=\frac{qNW\,t_{ox}}{\varepsilon_{ox}}=\frac{qNW}{C_{ox}} .
$$

The applied voltage is shared between the two layers:

$$
V=\psi_s+V_{ox}=\frac{qNW^2}{2\varepsilon_s}+\frac{qNW}{C_{ox}} .
$$

Multiply by $2\varepsilon_s/(qN)$ and define the length $a=\varepsilon_s/C_{ox}=(\varepsilon_s/\varepsilon_{ox})t_{ox}$. This gives

$$
W^2+2aW=\frac{2\varepsilon_sV}{qN}.
$$

Adding $a^2$ to both sides completes the square:

$$
(W+a)^2=a^2+\frac{2\varepsilon_sV}{qN}.
$$

The negative square root would make $W$ negative, so

$$
\boxed{W=-a+\sqrt{a^2+\frac{2\varepsilon_sV}{qN}}}
$$

**Numbers.** The length $a$ is $(11.7/3.9)\times10$ nm $=30$ nm. It is the thickness of silicon that would have the same capacitance as the oxide. The other term is $2\varepsilon_sV/(qN)=646\,583\ \mathrm{nm^2}$. Hence

$$
W=-30+\sqrt{900+646\,583}=-30+804.7=774.7\ \mathrm{nm}\approx0.77\ \mu\mathrm m .
$$

The two drops are $\psi_s=4.641$ V and $V_{ox}=0.359$ V, which add to 5.000 V. Most of the voltage falls across the silicon because the depleted layer is much thicker than $a$. Indeed, dividing the two expressions gives $\psi_s/V_{ox}=W/(2a)\approx12.9$. The factor 2 appears because the silicon field falls linearly to zero, so its average is half its peak.

**Two limits.** The terms under the square root are equal at

$$
V_c=\frac{qNa^2}{2\varepsilon_s}=5\ \mathrm V\times\frac{900}{646\,583}\approx7\ \mathrm{mV}.
$$

For $V\gg V_c$, the width approaches $\sqrt{2\varepsilon_sV/(qN)}-a$. Ignoring the oxide drop altogether would give 804.1 nm, which is 3.8% above the result of the full formula.

For $V\ll V_c$, expanding the square root gives $W\approx(1/2a)(2\varepsilon_sV/qN)=C_{ox}V/(qN)$, so the oxide takes nearly all the voltage. Here that limit has no physical use: 7 mV is less than $kT/q=25.85$ mV, and the depletion approximation fails at such small band bending. It needs a thicker oxide or heavier doping, either of which raises $V_c$.

### (c) The soft edge of the hole distribution

Holes can follow the sweep, so they remain in equilibrium with the bulk and obey Boltzmann statistics, $p=Ne^{-\phi/V_T}$, where $V_T=kT/q$. With electrons still absent, Poisson's equation is

$$
\frac{d^2\phi}{dx^2}=\frac{qN}{\varepsilon_s}\left(1-e^{-\phi/V_T}\right).
$$

There is now no sharp edge. A useful width is defined by the depleted charge:

$$
W_Q=\int_0^\infty\left(1-\frac pN\right)dx .
$$

Integrating Poisson's equation once over $x$, with zero field in the bulk, gives the interface field $E_s=qNW_Q/\varepsilon_s$. A second relation follows on multiplying Poisson's equation by $d\phi/dx$. The left side becomes $\tfrac12\,d(E^2)/dx$, and the right side is also a total derivative. Integrating from the bulk, where $\phi=E=0$, to the interface gives

$$
\frac{E_s^2}{2}=\frac{qN}{\varepsilon_s}\int_0^{\psi_s}\left(1-e^{-\phi/V_T}\right)d\phi
=\frac{qN}{\varepsilon_s}\left[\psi_s-V_T+V_Te^{-\psi_s/V_T}\right].
$$

The exponential is negligible, since $\psi_s/V_T\approx180$. Inserting $E_s=qNW_Q/\varepsilon_s$ and solving for $\psi_s$ yields

$$
\psi_s=\frac{qNW_Q^2}{2\varepsilon_s}+V_T .
$$

The oxide drop is still $qNW_Q/C_{ox}$. The voltage balance is therefore that of (b) with $V$ replaced by $V-V_T$, and so is its root. It gives $W_Q=772.58$ nm, about 2 nm less than the sharp-edge result.

A finite-difference solution of the Poisson equation above, with the oxide as boundary condition, also gives 772.58 nm. For a harder case, with 2 V, a 50 nm oxide and $N=3\times10^{16}\ \mathrm{cm^{-3}}$, both routes give 178.02 nm. There $a=150$ nm is comparable with $W$, so an error in the oxide term would show clearly.

Although the correction to the charge is small, the edge is broad. The hole density rises from 10% to 90% of $N$ between 706 and 847 nm. The width $W$ should be read as a measure of depleted charge and not as the position of an abrupt boundary.

### (d) Electrons at the interface, and the state after a long wait

Suppose electrons of charge magnitude $Q_n$ per area form a thin sheet at $x=0$. Gauss's law across the sheet gives $\varepsilon_{ox}E_{ox}=qNW+Q_n$. The voltage balance becomes

$$
V-\frac{Q_n}{C_{ox}}=\frac{qNW^2}{2\varepsilon_s}+\frac{qNW}{C_{ox}} .
$$

The electrons act as a reduction of the applied voltage by $Q_n/C_{ox}$. For $10^{12}$ electrons per cm$^2$ this is 0.464 V. With the thermal correction included, the root falls from 772.58 to 734.29 nm, and the finite-difference solution with the same sheet gives the same width.

For small changes, differentiate $(W+a)^2=a^2+2\varepsilon_sV/(qN)$ with respect to $V$:

$$
2(W+a)\frac{dW}{dV}=\frac{2\varepsilon_s}{qN}
\quad\Rightarrow\quad
\frac{dW}{dV}=\frac{\varepsilon_s}{qN(W+a)}\approx80\ \mathrm{nm/V}.
$$

This slope converts any small loss of voltage into a loss of width.

If the gate is held at 5 V, electrons accumulate until they too are in equilibrium with the bulk. Their density at the interface is then $(n_i^2/N)e^{\psi_s/V_T}$. It equals the acceptor density when $e^{\psi_s/V_T}=(N/n_i)^2$, that is, when

$$
\psi_s=2\phi_F,\qquad \phi_F=V_T\ln\frac{N}{n_i}=0.357\ \mathrm V .
$$

Beyond this point the electron density grows exponentially with band bending, and the electrons take up most of the added charge. Setting $\psi_s=2\phi_F$ in the depletion formula gives the usual estimate

$$
W_{inv}=\sqrt{\frac{4\varepsilon_s\phi_F}{qN}}=304\ \mathrm{nm}.
$$

Numerical integration of Poisson's equation with classical holes and electrons, at the same 5 V, gives a width of 324 nm and a band bending of 0.973 V. The bending exceeds $2\phi_F=0.714$ V, but only part of the excess widens the depleted layer. By the relation found in (c), a width of 324 nm accounts for 0.84 V. The remaining 0.14 V falls across the electron layer, which is thin but not infinitely so. The electrons at the interface are dense enough to be degenerate and are confined in a narrow well, so the classical values are approximate. Quantum confinement keeps the electrons farther from the interface, which moves roughly 0.15 V from the oxide to the silicon but hardly changes the width.

In the classical solution, the charges explain where the voltage has gone. The electron sheet of $8.35\times10^{12}\ \mathrm{cm^{-2}}$ carries 1.338 µC/cm$^2$, and the depleted layer carries 0.052 µC/cm$^2$. Their sum divided by $C_{ox}=0.3453$ µF/cm$^2$ is 4.03 V across the oxide. With the 0.97 V in the silicon this makes 5.00 V.

| State at 5 V | Width (nm) | Silicon drop (V) | Oxide drop (V) |
|---|---:|---:|---:|
| Just after sweep | 775 | 4.64 | 0.36 |
| After a long wait (classical) | 324 | 0.97 | 4.03 |

The gate voltage is the same in both rows. During the wait, the voltage moves from the silicon to the oxide, and the depleted layer shrinks by more than half.

### (e) What the model leaves out

**Generation during the sweep.** At 300 K, at most $1.8\times10^{9}$ electrons per cm$^2$ are generated in 10 ms, for the rough parameters of (a). They reduce the width by at most 0.07 nm. At 400 K, the scaling $n_i\propto T^{3/2}e^{-E_g/2kT}$ with a fixed gap $E_g=1.12$ eV raises $n_i$ by a factor of 346. If $\tau_g$ and $s_g$ are held fixed, the same estimate gives a width loss of about 23 nm, without the smaller contribution of electrons diffusing from the neutral bulk. The fixed gap understates the rise: the gap of silicon shrinks on heating, and the factor is nearer 530 to 560. The same estimate then gives 36 to 38 nm, or about 30 nm when one allows for $W$ being smaller early in the sweep. A hot capacitor therefore needs a faster sweep. Light also generates carriers and has been excluded.

**Avalanche breakdown.** The peak silicon field is $qNW/\varepsilon_s=0.120$ MV/cm. For electrons, take a rough ionization coefficient $\alpha=\alpha_0e^{-E_0/E}$ with $\alpha_0=7\times10^5\ \mathrm{cm^{-1}}$ and $E_0=1.2$ MV/cm. Then $\int_0^W\alpha\,dx\approx2\times10^{-4}$, far below the value of 1 that marks breakdown in this simple estimate. The formula for $W$ contains no breakdown and would keep growing with $V$, so this integral must be checked again at higher voltage. Field crowding at the gate edge lies outside the one-dimensional model and lowers the safe voltage.

**Tunnelling.** In the semiclassical (WKB) approximation, the transmission through a barrier is of order $e^{-S}$, where $S$ is twice the integral of the decay constant. For band-to-band tunnelling at the peak field, with a gap of 1.12 eV and a rough mass of $0.2\,m_e$, $S\approx302$. For the oxide, with a rough barrier of 3.1 eV and mass of $0.4\,m_e$, $S\approx111$. Both currents are negligible here. The oxide figure belongs to the deep-depletion field of 0.36 MV/cm. After the long wait the oxide field is about 4 MV/cm, and the estimate would have to be repeated.

**Gate and dopants.** An n-type polysilicon gate doped at $10^{20}\ \mathrm{cm^{-3}}$ must hold the same charge as the silicon. The depletion formula would give a gate drop smaller than $\psi_s$ by the doping ratio, $4.641\ \mathrm V\times10^{-4}=0.46$ mV. This is far below $kT/q$, so the formula fails here, as it does at small voltage in (b). The gate electrons instead screen the field over about a Debye length, $\lambda=\sqrt{\varepsilon_sV_T/(qN_g)}\approx0.41$ nm, where $N_g$ is the gate doping. The field at the gate surface equals the peak silicon field, because the charge and the permittivity are the same, so the drop is about $0.120\ \mathrm{MV/cm}\times\lambda\approx5$ mV. Degeneracy of the gate electrons raises it somewhat, but the change in $W$ stays below 1 nm. These figures belong to deep depletion. After the long wait the charge is about eleven times larger. The depletion formula then gives nearly 60 mV, and the thermal spread and degeneracy of the gate electrons raise the drop to roughly 0.1 V. In the neutral bulk, at most 0.8% of the acceptors are un-ionized, for a rough acceptor level of 45 meV. In the depleted layer the holes are gone and the acceptors are charged, so this affects the soft edge and not the main charge. The ratio of $N$ to the valence-band density is about $3\times10^{-4}$, which justifies Boltzmann statistics for the holes.

**The real capacitor.** A 10 nm oxide on silicon doped near $10^{16}\ \mathrm{cm^{-3}}$ is in the range of silicon test capacitors; the oxide is thick compared with that of modern logic transistors. The generation lifetime varies by orders of magnitude with material quality, so the 47 s is a rough scale. For the width itself, the assumption most open to doubt is uniform, accurately known doping. Differentiating $W^2+2aW=2\varepsilon_sV/(qN)$ at fixed $V$ gives

$$
2(W+a)\,dW=-(W^2+2aW)\frac{dN}{N}
\quad\Rightarrow\quad
\frac{dW}{W}=-\frac{W+2a}{2(W+a)}\frac{dN}{N}\approx-0.52\,\frac{dN}{N}.
$$

A doping 10% higher than assumed thus reduces $W$ by about 5%, or 37 nm. This exceeds every other correction sized here for the 10 ms sweep at 300 K, and it is comparable with the loss to generation at 400 K. The result is best quoted as about 0.77 µm; the further digits above serve to compare calculations, and the full set of values is in the numerical output.

## Table of computed values

```
Voltage above flat band: 5.00 V
Acceptor density: 1.0e+16 cm^-3
Oxide thickness: 10.0 nm
Relative permittivities Si, SiO2: 11.7, 3.9
Temperature: 300 K; kT/q: 25.85 mV
Oxide capacitance: 0.3453 uF/cm^2
Length a = eps_s/C_ox: 30.00 nm
2 eps_s V/(qN): 646583 nm^2
Square root in W: 804.7 nm
Depletion width W: 774.7 nm = 0.775 um
Width if oxide drop were ignored: 804.1 nm
Silicon drop psi_s: 4.641 V
Oxide drop V_ox: 0.359 V
Depletion charge: 0.1241 uC/cm^2
Peak silicon field: 0.120 MV/cm
Oxide field: 0.359 MV/cm
Width with mobile holes, numerical: 772.58 nm
Root with V - kT/q: 772.58 nm
Hole density 10% and 90% of N at: 706, 847 nm
Second case (2 V, 50 nm, 3e16 cm^-3), numerical: 178.02 nm
Second case, root with V - kT/q: 178.02 nm
Test electron sheet: 1.0e+12 cm^-2
Its voltage Q_n/C_ox: 0.464 V
Width with this sheet, numerical: 734.29 nm
Width with this sheet, formula: 734.29 nm
Rough intrinsic density: 1.0e+10 cm^-3
Bulk potential phi_F: 0.357 V
Strong-inversion width estimate: 304 nm
Equilibrium width at same voltage, numerical: 324 nm
Equilibrium band bending: 0.973 V
Equilibrium electron sheet: 8.35e+12 cm^-2
Rough generation lifetime: 10 us
Rough surface generation velocity: 10 cm/s
Generation rate at full width: 1.77e+11 cm^-2 s^-1
Least time to fill inversion layer: 47 s
Sweep time: 10 ms
Rough hole mobility: 400 cm^2/Vs
Wafer thickness: 0.5 mm
Substrate charging time: 27 ns
Electrons generated in sweep, 300 K: <= 1.8e+09 cm^-2
Resulting width loss, 300 K: <= 0.07 nm
Intrinsic density ratio 400 K/300 K: 346
Electrons generated in sweep, 400 K: <= 6.1e+11 cm^-2
Resulting width loss, 400 K: <= 23 nm
Rough ionization prefactor: 7e+05 cm^-1
Rough ionization field: 1.2 MV/cm
Electron ionization integral: 2.0e-04 (breakdown at 1)
Rough Si gap, mass: 1.12 eV, 0.2 m_e
Band-to-band WKB exponent: 302
Rough oxide barrier, mass: 3.1 eV, 0.4 m_e
Oxide tunnelling WKB exponent: 111
Rough polysilicon gate doping: 1e+20 cm^-3
Voltage lost in gate depletion: 0.46 mV
Rough acceptor level: 45 meV
Rough valence-band density N_v: 3e+19 cm^-3
Neutral acceptors in bulk: <= 0.8 %
Hole degeneracy ratio N/N_v: 3.3e-04
```
